When trapped charge reverses the loop of a ferroelectric transistor

**The decision**

A calculation of the memory window of a ferroelectric transistor must settle whether polarization alone can serve as the memory variable, or whether trapped charge must be carried as a second one. The choice can change the sign of the answer. Polarization and electron trapping move the threshold in opposite directions, and the measured or computed window is their difference. These notes take the contributions one at a time, find their weights, and then ask why trapping can win at all.

**The stack and the signs**

The device is an n-channel transistor. From the gate inwards it has a ferroelectric of thickness t_F and background permittivity ε_F, an oxide interlayer of thickness t_I and permittivity ε_I, and p-type silicon. The capacitances per area are

C_F = ε_F/t_F, C_I = ε_I/t_I.

Fields and displacements are positive towards the channel, and so is the polarization P, taken as uniform. The net charge trapped at the ferroelectric/interlayer interface is −Q_t per area. Positive Q_t means net electrons; negative Q_t means net positive charge, from emptied donor traps or captured holes. The constant work-function offset is set to zero. It cancels between two memory states with given P and Q_t, although it can change the P and Q_t that a sweep between fixed gate voltages leaves behind.

Gauss's law at the trapped sheet says that the displacement jumps by the sheet charge:

D_I − (ε_F E_F + P) = −Q_t.

With no other charge in the oxide or at its silicon surface, D_I equals the displacement D_s entering the silicon, which is a function of the surface potential ψ_s. Solving for the ferroelectric field gives

E_F = (D_s − P + Q_t)/ε_F.

The gate voltage is the sum of the three potential drops:

V_G = ψ_s + D_s/C_I + E_F t_F
= ψ_s + D_s (1/C_I + 1/C_F) − (P − Q_t)/C_F.

Threshold is a fixed channel condition, so ψ_s = ψ_th and D_s = D_th there. Hence

V_T = V_T0 − (P − Q_t)/C_F, V_T0 = ψ_th + D_th (1/C_I + 1/C_F).

Polarization towards the channel lowers the threshold because its positive bound charge attracts electrons. Trapped electrons raise it because the gate must supply the lines of force that end on them.

**Weighing the two contributions**

Let (+) denote the state left by a positive gate excursion and (−) the state left by a negative one. Write ΔP = P(+) − P(−) and ΔQ_t = Q_t(+) − Q_t(−), each evaluated when the threshold is read. Subtracting the two thresholds removes V_T0:

W = V_T(+) − V_T(−) = −(ΔP − ΔQ_t)/C_F.

The falling sweep reads the (+) state and the rising sweep reads the (−) state. If W < 0, the falling sweep carries more current. The path then runs to the right along the lower branch and returns along the upper one, which is counterclockwise: the ferroelectric direction. If W > 0, the loop is clockwise: the trapping direction. For charge at this interface, reversal therefore requires

ΔQ_t > ΔP.

The comparison is between swings. For symmetric remanent states ΔP is 2P_r, so trapped charge that exceeds P_r in one state need not reverse anything.

If P and Q_t stay fixed during the read, the whole transfer curve shifts rigidly and the loop has one direction. If they change during the read, the branches can cross, and W describes the loop at the chosen read current.

**A nearly balanced example**

Take rough values typical of a transistor with a hafnium-zirconium oxide gate: a 10 nm ferroelectric of relative permittivity 30, 1 nm of SiO2, 10¹⁷ acceptors per cm³, and 300 K. Then C_F = 2.656 µF/cm² and C_I = 3.453 µF/cm². Threshold is at ψ_th = 0.833 V with D_th = 0.166 µC/cm², so

V_T0 = 0.833 + 0.166 (1/3.453 + 1/2.656) = 0.944 V.

Let P = ±15 µC/cm², with trapped charge of the compensating sign in both states. For Q_t = ±14 µC/cm²,

W = −(30 − 28)/2.656 = −0.753 V,

and for Q_t = ±16 µC/cm²,

W = −(30 − 32)/2.656 = +0.753 V.

At fixed polarization, a change from 8.7 × 10¹³ to 1.0 × 10¹⁴ trapped charges per cm² turns the loop round. A separate test solved the nonlinear Poisson equation on a grid through the whole stack, taking threshold at 10¹¹ channel electrons per cm². It gave −0.7529 V and +0.7529 V without using the threshold formula.

**The weight of position**

Equal weighting of P and Q_t belongs to one location. Put a sheet −Q at distance x from the gate, inside the ferroelectric, and hold the silicon displacement fixed. The displacement on the gate side of the sheet must then be larger by Q. This extra displacement acts over the length x and raises the gate voltage by

Q x/ε_F = (x/t_F) Q/C_F.

At the silicon surface the extra displacement crosses both layers, and the shift is

Q (1/C_F + 1/C_I) = (1 + C_F/C_I) Q/C_F.

For several sheets the reversal condition becomes

Σ w ΔQ > ΔP,

with w = x/t_F inside the ferroelectric, w = 1 at its interface with the oxide, and w = 1 + C_F/C_I at the silicon surface.

Consider P = ±1 µC/cm², so ΔP = 2 µC/cm², with electrons trapped after the positive excursion alone. The grid solution gives:

- 1.5 µC/cm² at the ferroelectric/oxide interface, w = 1: W = −0.188 V.
- 1.5 µC/cm² at the silicon surface, w = 1.769: W = +0.246 V.
- 3.0 µC/cm² in the middle of the ferroelectric, w = 0.5: W = −0.188 V.

In the first case the trapped charge exceeds P but not ΔP, and the loop keeps its ferroelectric direction. The second case has the same charge and the opposite loop. In the third, the sheet charge exceeds even ΔP without reversing the loop. A sheet density without a location does not settle the sign.

The surface case applies to charge that keeps its occupation through the read. Fast interface states that follow the channel potential have the same occupation at threshold on both sweeps; they stretch the transfer curve but add nothing to W at given P and Q_t. At high density they can still affect W indirectly, by changing what the write leaves behind.

**Why the balance is close**

For traps at the ferroelectric/oxide interface, the voltage sum at threshold reads

V_T = ψ_th + D_th/C_I + E_F t_F,

so that

W = t_F [E_F(+) − E_F(−)].

In a strong ferroelectric window, the read field opposes the polarization in both states. With a sharp coercive field E_c, the polarization survives if E_F(+) ≥ −E_c and E_F(−) ≤ E_c. Therefore a counterclockwise window obeys

|W| ≤ 2 E_c t_F.

For E_c = 1 MV/cm and 10 nm this bound is 2 V. Multiplying by C_F turns it into a bound on net charge:

ΔP − ΔQ_t ≤ 2 × 2.656 = 5.3 µC/cm².

A swing ΔP = 30 µC/cm² can thus be held in this model only if at least 24.7 µC/cm² of it is compensated by ΔQ_t. Each state must also meet its own field limit, which for symmetric trapping raises the requirement slightly, to 25.0 µC/cm², because D_th adds to the field in the erased state. The memory window is then a small difference between two large charges, and a modest relative change in trapping can reverse it.

The reversed states of the balanced example are not limited in this way. For Q_t = ±16 µC/cm², the read fields are

E_F(+) = (0.166 − 15 + 16)/ε_F, which is positive,
E_F(−) = (0.166 + 15 − 16)/ε_F, which is negative.

Each field points along its own polarization and supports it.

**Why trapping can overshoot**

If traps did no more than cancel P in each state, W would be zero. Reversal needs something beyond cancellation, and Gauss's law during the write shows its source:

Q_t = P + ε_F E_F − D_I.

Electrons entering through the interlayer are drawn by the oxide field, hence by D_I. They screen the whole ferroelectric displacement, which contains the linear dielectric part ε_F E_F as well as P. If P and Q_t are then kept until the read, the excess is

Q_t − P = ε_F E_F − D_I,

with the right-hand side taken at the end of the write. The gate supplies the overshoot by charging the ferroelectric as an ordinary capacitor.

**The slow limit**

Suppose that trapping and release both continue until |D_I| falls to a value D_h, and that P and Q_t are then frozen until the read. Assume D_h > D_th, so that the channel can turn on. Write K = 1/C_I + 1/C_F. At the positive extreme V_w,

V_w = ψ_s(D_h) + D_h K − [P(+) − Q_t(+)]/C_F.

The threshold V_T(+) contains the same bracket. Eliminating it gives

V_T(+) = V_w − ψ_s(D_h) + ψ_th − (D_h − D_th) K.

At the negative extreme −V_w the displacement is −D_h, and the same elimination gives

V_T(−) = −V_w − ψ_s(−D_h) + ψ_th + (D_h + D_th) K.

Subtracting,

W_max = 2V_w − [ψ_s(D_h) − ψ_s(−D_h)] − 2D_h K.

The polarization has dropped out: the traps adjust to whatever P is present, and for a given stack what remains is set by the write voltage and the field at which trapping stops. For V_w = 3 V and a stopping field of 3 MV/cm in the oxide, D_h = 1.036 µC/cm², the surface-potential span is 1.201 V, and

W_max = 6 − 1.201 − 2 × 1.036 × 0.666 = 3.42 V.

**Between fast and slow**

A sweep model connects the limits. The polarization moves when the field reaches one of the branches P_s tanh[(E_F ∓ E_c)/E_w], with P_s = 15 µC/cm², E_c = 1 MV/cm and E_w = 0.2 MV/cm. Between the branches it is frozen. The trapped charge obeys

dQ_t/dt = (D_I − D_h)/τ for D_I > D_h,
dQ_t/dt = (D_I + D_h)/τ for D_I < −D_h,

and is frozen in between. This is a minimal law, not a microscopic capture rate. The gate sweeps between −3 and +3 V, and the third cycle from an uncharged start is read. With R the cycle time divided by τ, and charges in µC/cm²:

- R = 0: ΔP = 2.90, ΔQ_t = 0, W = −1.09 V.
- R = 5.9: ΔP = 1.96, ΔQ_t = 1.36, W = −0.23 V.
- R = 8.5: ΔP = 1.91, ΔQ_t = 2.14, W = +0.09 V.
- R = 114: ΔP = 17.0, ΔQ_t = 23.7, W = +2.52 V.
- R = 500: ΔP = 29.9, ΔQ_t = 38.7, W = +3.30 V.

Interpolation puts the reversal near R = 7.7 for this third cycle. Trapped charge has not yet settled into a repeating loop at such ratios, and further cycling moves the reversal to smaller R, near 4.8 once the loop repeats; the loop at R = 5.9 is then clockwise. The signed area of the loop of channel charge against gate voltage, tested at the two ends of the scan, has the counterclockwise sign at R = 0 and the clockwise sign at R = 500. The slowest window lies 0.12 V below W_max (about 0.15 V once the time step is converged), and this gap is smaller than at R = 114, as expected for a finite trapping lag.

A control at R = 500 with no polarization at all gives W = +3.37 V (3.36 V at a converged time step). A wide clockwise loop is therefore no evidence that the film is ferroelectric, nor that its ferroelectricity is lost.

Polarization and trapping are also not independent. Between R = 0 and R = 500, ΔP grows tenfold. Trapped charge lowers the peak oxide field from 16.9 to 6.5 MV/cm, which leaves more of the gate voltage for the ferroelectric, whose peak field rises from 1.04 to 2.49 MV/cm. These are magnitudes: the 16.9 MV/cm and both ferroelectric peaks occur on the negative excursion, and on the positive excursion the oxide peak at R = 0 is only about 9 MV/cm. The growth is not monotonic: ΔP is 2.90 µC/cm² at R = 0 but only 1.91 µC/cm² at R = 8.5. The cause of that small fall was not isolated.

**Loss of trapped charge**

Reversal lasts only while the weighted trapped swing exceeds the polarization swing. If a fraction r of ΔQ_t survives while ΔP stays fixed, the window closes at

r = ΔP/ΔQ_t.

For the slowest sweep this is 29.9/38.7 = 0.77, so losing 23% of the trapped swing is enough. In the balanced example it is 30/32 = 0.94, and losing slightly more than 6% suffices. A delay between write and read restores the ferroelectric direction only if the loss continues past this point. Charge exchange driven by the oxide field alone, at the same rate in both states, does not go so far. If both states are held at the same gate voltage, it stops at the latest when D_I = 0; P − Q_t is then the same in both states, and W = 0. With unequal rates W can cross zero on the way. In real devices trap occupation also follows the trap energy relative to the silicon Fermi level, not D_I alone, and the ferroelectric window can reappear after a delay.

A rough estimate shows that retention cannot be taken for granted. An electron facing a 3.1 eV barrier through 1 nm of oxide, with mass 0.5 m₀ and an attempt energy of 0.1 eV, has a transmission of 2.9 × 10⁻⁶ and a tunnelling time of about 14 ns if only the exponential factor is kept. The omitted prefactor can change both severalfold. Deeper traps hold longer; the exponent of the estimate is proportional to the thickness and to the square root of the barrier height.

**Beside real devices**

Hafnia transistors with films near 10 nm can show windows of the order of 1 V, and the 0.75 V of the balanced example is of that order. Its trapped density, near 10¹⁴ per cm², is far above the interface-state density of a good Si/SiO2 interface and must be understood as charge compensating a strongly polarized film. The reversal point of the sweep model is less realistic: in the third cycle the peak oxide field there is about 16 MV/cm, above the rough breakdown value of 15 MV/cm assumed here, and the faster sweeps listed exceed that value too. R = 7.7 is thus a property of this model, of its zero work-function offset and of the cycle that is read, not a design figure. Real devices break the assumption of frozen trapped charge. In the balanced example, a fall of Q_t from ±16 to ±14 µC/cm² moves W by 1.5 V.

Some other neglected effects can be estimated separately:

- In the erased state with Q_t = −14 µC/cm², the read field against P is 0.44 MV/cm. The switching branch at that fixed field gives a loss of 0.11 µC/cm², or 0.04 V.
- The lowest channel subband lies about 51 meV up at threshold, which shifts both states alike.
- Heating from 300 K to 358 K lowers both thresholds by about 77 mV if the flat-band voltage is held fixed. The silicon Fermi level also moves towards midgap, which shifts the flat-band voltage and leaves a fall of about 41 mV for a fixed gate work function and band gap. Changes in P and in trapping are not included.
- Boltzmann statistics are safe at threshold, where the surface density is 0.0036 of the band's effective density of states. At D_h the ratio is 4.3, so ψ_s(D_h), and with it W_max, is approximate; Fermi-Dirac statistics lower W_max by about 0.03 V. The faster sweeps are far more degenerate: at their negative extreme the Boltzmann hole density exceeds the effective density of states about a hundredfold. Fermi-Dirac statistics there move W at R = 0 to about −1.0 V, its peak oxide field to about 15 MV/cm, and the third-cycle reversal to about R = 7.

The values quoted are collected in the numerical output.

Values computed for the example and the checks

```
Ferroelectric: 10 nm, rel. permittivity 30
Interlayer: 1 nm, rel. permittivity 3.9
Acceptors 1.0e+17 cm^-3, n_i 1.0e+10 cm^-3, T 300 K
C_F = 2.656 uF/cm2, C_I = 3.453 uF/cm2
Threshold: psi_s = 0.833 V, D_s = 0.166 uC/cm2
Neutral threshold V_T0 = 0.944 V (zero flat-band offset)
Static states: P = +/-15 uC/cm2
 Q_t = +/-14 uC/cm2 (8.74e+13 cm^-2): grid W = -0.7529 V
 Q_t = +/-16 uC/cm2 (9.99e+13 cm^-2): grid W = +0.7529 V
Lever-arm test: P = +/-1 uC/cm2, Q_t after + only
 ferroelectric/oxide interface: Q_t 1.5 uC/cm2, weight 1.000, W -0.1882 V
 silicon surface: Q_t 1.5 uC/cm2, weight 1.769, W +0.2462 V
 middle of ferroelectric: Q_t 3.0 uC/cm2, weight 0.500, W -0.1882 V
Sweep +/-3 V, cycle 3; P_s 15 uC/cm2
Coercive field 1.0, spread 0.2 MV/cm
Trap freezing: oxide field 3.0 MV/cm, D_h 1.036 uC/cm2
Columns: cycle/trap time; W (V); dP, dQ_t (uC/cm2); peak E_ox, E_F (MV/cm)
     0.00 -1.092 2.90 0.00 16.9 1.04
     5.88 -0.226 1.96 1.36 16.0 1.18
     8.51 +0.088 1.91 2.14 15.7 1.24
   113.68 +2.521 17.03 23.72 10.0 2.35
   500.00 +3.302 29.92 38.69 6.5 2.49
Sign changes of W along the scan: 1
Loop reverses at cycle/trap time ratio 7.7
Slowest sweep: largest |Q_t|/q = 1.28e+14 cm^-2
Control without polarization: W = +3.372 V, dQ_t = 8.96 uC/cm2
Slow limit: psi_s span 1.201 V, W_max = 3.419 V
Signed loop area, fast -1.62, slow +3.70 uC V/cm2
Rough breakdown fields assumed: oxide 15 MV/cm, ferroelectric 4 MV/cm
Read field against P (14 uC/cm2 case): 0.44 MV/cm
Polarization lost at that field: 0.110 uC/cm2 = 0.041 V
Oxide tunnelling (3.1 eV, 0.5 m0): T = 2.9e-06, time 14 ns
Surface density/N_c: threshold 0.0036, at D_h 4.3
Lowest subband energy at threshold: 51 meV (common shift)
Common threshold drift, 300 K to 358 K: -77 mV
```
